# Why the Néel temperature does not keep rising with U

In the half-filled Hubbard model on a bipartite lattice that can order at finite temperature (three dimensions, or infinitely many neighbours), Hartree-Fock theory gives a Néel temperature that grows with the repulsion \(U\) without limit and approaches \(U/4\). The true Néel temperature \(T_N\) rises at first, passes through a maximum where \(U\) is comparable to the bandwidth \(W\), and then falls as \(t^2/U\), where \(t\) measures the hopping. On the lattice treated below, which has \(W=4t\), the highest of the computed values is \(T_N=0.200\,t\), at \(U=4t\). Hartree-Fock gives \(0.920\,t\) there. At \(U=16t\) it gives \(3.98\,t\) against a true value of \(0.062\,t\), and is too high by a factor of 64.

The large Hartree-Fock temperature does have a meaning. For \(U\) above about \(W\) it marks the temperature range in which magnetic moments form on the sites. Those moments order at a much lower temperature.

## The belief and its good reasons

The belief runs as follows. Repulsion drives the antiferromagnetism, so more repulsion means stronger antiferromagnetism, a larger gap, and more heat needed to destroy the order. Part of this is correct. At zero temperature the staggered moment and the gap do grow with \(U\), and at small \(U\) the Néel temperature does too. The error lies in the last step, which takes the energy needed to destroy a moment for the energy needed to turn it.

## Model and lattice

The Hamiltonian is

\[
H=-\sum_{\langle ij\rangle\sigma}t_{ij}\,(c^\dagger_{i\sigma}c_{j\sigma}+\text{h.c.})
+U\sum_i\left(n_{i\uparrow}-\tfrac12\right)\left(n_{i\downarrow}-\tfrac12\right)
-h\sum_i s_i\,(n_{i\uparrow}-n_{i\downarrow}).
\]

The lattice is bipartite: hopping connects only sublattice A, where \(s_i=+1\), with sublattice B, where \(s_i=-1\). Written in this way, the interaction puts half filling at zero chemical potential. The staggered field \(h\) is a probe. With \(m=\langle n_\uparrow-n_\downarrow\rangle\) on A, the staggered susceptibility is \(\chi=dm/dh\) at \(h=0\). Coming from high temperature, order sets in where \(1/\chi\) reaches zero. Temperatures are energies, \(k_B=1\).

I use a tree on which every site has \(z\) neighbours and every bond has hopping \(t_{ij}=t/\sqrt z\), with \(z\to\infty\). In this limit the local correlations can be treated without a mean-field approximation.

The free band follows from eliminating the neighbours of one site. Each adds \((t^2/z)\,G\) to its self-energy, where \(G\) is the neighbour's own Green function; removing one of infinitely many bonds does not change it. Hence \(G=1/(E-t^2G)\), or \(t^2G^2-EG+1=0\). The solution that decays as \(1/E\) is \(G=(E-\sqrt{E^2-4t^2})/2t^2\), and the density of states \(\rho=-\mathrm{Im}\,G/\pi\) is

\[
\rho(\varepsilon)=\frac{\sqrt{4t^2-\varepsilon^2}}{2\pi t^2},\qquad |\varepsilon|\le 2t,\qquad W=4t .
\]

## What Hartree-Fock predicts

Take first free electrons with a staggered potential: \(-b\) on A and \(+b\) on B for spin up, the reverse for spin down. Let \(\mathsf K\) be the hopping matrix and \(\mathsf S\) the diagonal matrix of the \(s_i\). Since \(\mathsf K\) links opposite sublattices, \(\mathsf{KS}=-\mathsf{SK}\), and the cross terms cancel in the square:

\[
(\mathsf K-b\,\mathsf S)^2=\mathsf K^2+b^2 .
\]

The Fermi function is \(f(x)=\frac12-\frac12\tanh(x/2T)\). Write \(\tanh(x/2T)=x\,F(x^2)\), which is possible because \(\tanh(x/2T)/x\) is even. The occupation of an A site by spin up is then

\[
\langle n_\uparrow\rangle=\tfrac12-\tfrac12\left[(\mathsf K-b\,\mathsf S)\,F(\mathsf K^2+b^2)\right]_{AA}.
\]

The term with the leading \(\mathsf K\) contains an odd number of hops and cannot return to the same site. The other term gives \(+\frac b2\int\rho\,F(\varepsilon^2+b^2)\,d\varepsilon\). Spin down has the opposite sign, so the difference is

\[
m=b\int\rho(\varepsilon)\,\frac{\tanh(E/2T)}{E}\,d\varepsilon,\qquad E=\sqrt{\varepsilon^2+b^2}.
\]

For small \(b\) this is \(m=\chi_0 b\) with

\[
\chi_0(T)=\int\rho(\varepsilon)\,\frac{\tanh(\varepsilon/2T)}{\varepsilon}\,d\varepsilon .
\]

Hartree-Fock lets each electron see the average density of the opposite spin. On A, \(\langle n_\downarrow-\frac12\rangle=-m/2\), so spin up has the potential \(-Um/2\) in addition to \(-h\). Thus \(b=h+Um/2\), and \(m=\chi_0(h+Um/2)\) gives

\[
\frac1\chi=\frac1{\chi_0}-\frac U2,\qquad U\chi_0(T_{HF})=2 .
\]

The second equation also limits the ordered solution. Because \(\tanh(E/2T)/E\) decreases with \(E\), the ratio \(m/b\) is largest at \(b\to0\), so at \(h=0\) a solution \(m\neq0\) needs \(U\chi_0/2>1\).

The monotonic rise can now be read off. For every \(\varepsilon\), \(\tanh(\varepsilon/2T)/\varepsilon\) decreases as \(T\) increases, and therefore so does \(\chi_0\). A larger \(U\) needs a smaller \(\chi_0=2/U\), hence a higher \(T_{HF}\).

At small \(U\) the temperature is low, and the integral grows as \(2\rho(0)\ln(t/T)\) plus a constant, with \(\rho(0)=1/\pi t\). Setting this equal to \(2/U\) gives \(T_{HF}\propto t\,e^{-\pi t/U}\). At large \(U\) the temperature exceeds the band energies, and \(\tanh x\approx x-x^3/3\) gives

\[
\chi_0\approx\frac1{2T}-\frac{t^2}{24T^3},
\]

because \(\int\rho\,\varepsilon^2d\varepsilon=z\,(t/\sqrt z)^2=t^2\). Multiplying \(U\chi_0=2\) by \(T/2\) leads to \(T=\frac U4\left(1-\frac{t^2}{12T^2}\right)\). With \(T\approx U/4\) in the small term,

\[
T_{HF}\approx\frac U4-\frac{t^2}{3U}.
\]

The leading term does not contain the hopping. That is the first sign of trouble, since without hopping the sites do not know of one another.

## A test case: the isolated atom

Set \(t=0\). Then \(\chi_0=1/2T\), and Hartree-Fock gives \(1/\chi=2T-U/2\), which vanishes at \(T=U/4\). It predicts antiferromagnetic order among atoms that are not connected.

The exact answer takes two lines. An atom has two singly occupied states of energy \(-U/4\), with \((n_\uparrow-n_\downarrow)^2=1\), and an empty and a doubly occupied state of energy \(+U/4\), with \((n_\uparrow-n_\downarrow)^2=0\). Let \(\mu_2=\langle(n_\uparrow-n_\downarrow)^2\rangle\) be the local moment. Then

\[
\mu_2=\frac{e^{U/4T}}{e^{U/4T}+e^{-U/4T}},\qquad 2\mu_2-1=\tanh\frac{U}{4T}.
\]

The field commutes with the atomic Hamiltonian, so the response is the Curie law \(\chi=\mu_2/T\), and

\[
\frac1\chi=T\left(1+e^{-U/2T}\right)=2T-\frac U2+\frac{U^2}{8T}-\dots
\]

This is positive at every \(T>0\). Hartree-Fock has kept the first two terms of an expansion in \(U/T\) and used them at \(U/T=4\), where the rest cannot be dropped.

The local moment shows what went wrong physically. In general \((n_\uparrow-n_\downarrow)^2=n_\uparrow+n_\downarrow-2n_\uparrow n_\downarrow\). Hartree-Fock factorizes the last average, \(\langle n_\uparrow n_\downarrow\rangle=\frac{1+m}2\cdot\frac{1-m}2\), so

\[
\mu_2^{HF}=1-\frac{1-m^2}{2}=\frac{1+m^2}2 .
\]

When the order \(m\) vanishes, the Hartree-Fock moment drops to \(\frac12\), the value for uncorrelated electrons. A Hartree-Fock site has an excess moment only if its own average \(\langle n_\uparrow-n_\downarrow\rangle\) is nonzero. The theory does not average over configurations in which moments exist but change direction. To lose its order it must lose its moments, and at large \(U\) that costs an energy of order \(U\).

In the real atom the moment grows smoothly from \(\frac12\) at \(T\gg U\) to 1 at \(T\ll U\). At \(T=U/4\) the excess \(2\mu_2-1\) is \(\tanh1=0.76\), about three quarters of its full value. So \(U/4\) is a sensible scale for moment formation, but nothing singular happens there.

## What orders the moments

When \(U\gg t\) and \(T\ll U\), each site holds one electron with a free spin. The coupling between spins comes from virtual hopping, and two sites with bond hopping \(t_b\) are enough to find it. Measure energies from the states with one electron on each site.

In the triplet, parallel electrons cannot share a site, so hopping has no effect and the energy is 0. The singlet \((|{\uparrow,\downarrow}\rangle-|{\downarrow,\uparrow}\rangle)/\sqrt2\) couples to \((|2,0\rangle+|0,2\rangle)/\sqrt2\), whose energy is \(U\). Each of the two spin arrangements reaches each of the two doubly occupied states with an amplitude of size \(t_b\), and the singlet's minus sign makes the contributions add. The matrix element therefore has size \(4t_b/(\sqrt2\sqrt2)=2t_b\). The lower eigenvalue of the resulting two-by-two matrix is \((U-\sqrt{U^2+16t_b^2})/2\), and the triplet lies above it by

\[
J=\frac{\sqrt{U^2+16t_b^2}-U}{2}\approx\frac{4t_b^2}{U}.
\]

This is the gap of the coupling \(J\,\mathbf S_1\cdot\mathbf S_2\). To second order in the hopping the bonds of a lattice contribute independently. On the tree \(t_b=t/\sqrt z\), so \(J=4t^2/(zU)\).

A spin on A has \(z\) neighbours, each with \(\langle S^z\rangle=-m/2\). The mean of their combined field is proportional to \(zJ\), which stays finite as \(z\to\infty\), while its fluctuation is of order \(\sqrt z\,J\) and vanishes. A mean field for the spins is therefore justified in this limit. The two orientations \(S^z=\pm\frac12\) have energies \(\mp zJm/4\), and hence

\[
m=\tanh\frac{zJm}{4T},\qquad T_N=\frac{zJ}{4}=\frac{t^2}{U}.
\]

The mean-field idea as such was not at fault. Applied to spins that already exist, it gives the right law. Applied to electrons, it makes the formation of the moment and its alignment one event. At large \(U\) the two temperatures differ by the factor \((U/4)/(t^2/U)=U^2/4t^2\).

A maximum is now unavoidable. Free electrons have a finite \(\chi_0\) at every \(T>0\), so \(T_N\to0\) as \(U\to0\). It also tends to zero as \(U\to\infty\). Between these limits it is positive.

## Between the limits

To find the maximum one must treat band motion and local repulsion together. On the tree this is done by dynamical mean-field theory. Remove one site, and the tree falls into \(z\) independent branches. Their effect on the site can be ordered by the number of hops. Two hops, out and back, contribute \(z\,(t/\sqrt z)^2=t^2\) times the neighbour's Green function. Terms with four hops that involve interactions within one branch carry \(z\,(t/\sqrt z)^4=t^4/z\) and vanish, as do the higher ones. The surroundings therefore act as a bath of noninteracting levels, described by

\[
\Delta_{A\sigma}(i\omega)=t^2\,G_{B\sigma}(i\omega),
\]

where \(\omega=(2n+1)\pi T\) are the Matsubara frequencies. The site keeps its full repulsion \(U\), so its moment can exist without pointing in a fixed direction.

Two symmetries close the equation. Exchanging the sublattices and the spins gives \(G_{B\uparrow}=G_{A\downarrow}\). Exchanging particles with holes together with the spins, \(c_{i\sigma}\to s_i\,c^\dagger_{i,-\sigma}\), where the factor \(s_is_j=-1\) restores the sign of each hopping term and \(n_\uparrow-n_\downarrow\to(1-n_\downarrow)-(1-n_\uparrow)\), leaves \(H\) unchanged, including the field term, and mirrors the spectrum: \(A_\downarrow(x)=A_\uparrow(-x)\) on the same site. With \(G(i\omega)=\int A(x)/(i\omega-x)\,dx\) this means \(G_\downarrow=-G_\uparrow^*\). On sublattice A, therefore,

\[
\Delta_\uparrow=-t^2\,G_\uparrow^* .
\]

In the paramagnet the spectrum is even, \(G\) is purely imaginary, and the equation reads \(\Delta=t^2G\). A small staggered field adds a real part \(r(\omega)\) to \(\Delta_\uparrow\). The site responds linearly, to the field directly and to the changed bath:

\[
\mathrm{Re}\,\delta G_\uparrow=\mathcal K r+g\,h,\qquad r=-t^2(\mathcal K r+g\,h).
\]

Here \(\mathcal K\) and \(g\) are response functions of the interacting site. Solving the second equation for \(r\) gives \(m\) and thus \(\chi\), and \(T_N\) is the temperature at which \(1/\chi=0\).

For the numbers below, the bath was represented by three levels, one at zero energy and a pair at \(\pm e\). Their position and weights were fitted by least squares to \(\Delta\) at 40 Matsubara frequencies, and the site with its bath was diagonalized exactly. The responses were obtained by applying small staggered changes to the site and to the bath levels. With a fourth bath level \(T_N\) changes by about 0.2 % or less at \(U=2t\) and \(U=4t\), which is comparable to the accuracy with which the root was located; the other values of \(U\) were not checked in this way.

## The numbers

The temperatures are in units of \(t\). The last two columns give the local moment \(\mu_2\) of the paramagnet, from dynamical mean-field theory, at each of the two temperatures.

| \(U/t\) | \(T_{HF}\) | \(T_N\) | \(\mu_2\) at \(T_{HF}\) | \(\mu_2\) at \(T_N\) |
|---|---|---|---|---|
| 2 | 0.357 | 0.104 | 0.71 | 0.67 |
| 3 | 0.646 | 0.171 | 0.80 | 0.79 |
| 4 | 0.920 | 0.200 | 0.84 | 0.90 |
| 5 | 1.185 | 0.187 | 0.85 | 0.95 |
| 6 | 1.445 | 0.161 | 0.86 | 0.97 |
| 8 | 1.959 | 0.123 | 0.87 | 0.98 |
| 12 | 2.972 | 0.083 | 0.88 | 0.99 |
| 16 | 3.979 | 0.062 | 0.88 | 1.00 |

The Hartree-Fock column rises throughout. The true \(T_N\) is highest at \(U=4t=W\) among the values computed, so a single smooth peak has its top between \(3t\) and \(5t\). At \(U=2t\) Hartree-Fock has the right trend but is already too high by a factor of 3.4.

At \(U=16t\) both strong-coupling formulas can be compared with the table. The Hartree-Fock one gives \(16/4-1/48=3.979\), in units of \(t\), as listed. The spin formula gives \(1/16=0.0625\), and the computed \(0.0622\) lies 0.5 % below it. At \(U=4t\) the spin formula would give \(0.25\), a quarter more than the computed value: there the electrons are not yet well described as fixed spins.

The moments show what the Hartree-Fock temperature follows. From \(U=4t\) to \(16t\), \(T_{HF}\) grows by a factor of 4.3, yet the moment found at \(T_{HF}\) stays between 0.84 and 0.88. At \(U=16t\) the excess \(2\mu_2-1\) is 0.756, close to the atomic \(\tanh1=0.762\). The susceptibility there exceeds the Curie value \(\mu_2/T\) of free moments by only 0.4 %. This closeness reflects a temperature well above \(t\): free electrons, with \(\mu_2=\frac12\) and the expansion of \(\chi_0\) above, also lie within \(t^2/12T^2\approx0.5\) % of \(\mu_2/T\) at this temperature. The moments are largely formed and almost independent of one another. On cooling to \(T_N\) they become nearly complete, and then they order.

At \(U=2t\) and \(3t\) this picture does not apply. The moment is slightly smaller at \(T_N\) than at the higher \(T_{HF}\), so cooling from one temperature to the other brings no net gain in the moment. The path between them need not be monotonic: at \(U=3t\) the moment first rises slightly, to about 0.81 near \(T=0.4\,t\), and then falls again before order sets in. The reading of \(T_{HF}\) as a moment-formation scale is thus restricted to \(U\) of about \(W\) and above.

For a sense of scale, let \(t=0.1\) eV, so that \(t/k_B\approx1160\) K. The highest computed \(T_N\) is then \(0.200\times1160\approx232\) K, where Hartree-Fock predicts about 1070 K. At \(U=16t=1.6\) eV the true value has fallen to 72 K, and Hartree-Fock has risen to about 4600 K.

## Where the statement holds

The numbers belong to the tree with infinitely many neighbours. On a three-dimensional bipartite lattice such as the simple cubic one, the argument for a maximum survives: \(T_N\) vanishes as \(U\to0\), and at large \(U\) the one energy scale of the spins is \(J\approx4t_b^2/U\), so \(T_N\) is a fixed multiple of \(J\). That multiple is no longer \(z/4\), because the field from a finite number of neighbours fluctuates. The height and position of the maximum must be computed for each lattice.

In one and two dimensions this model has no antiferromagnetic order at any \(T>0\), since long-wavelength rotations of the spins destroy it. Hartree-Fock still returns a finite \(T_{HF}\) there, because it replaces the surroundings of each electron by a fixed staggered average and so leaves these rotations out. Counting moments that exist without order would not be enough to cure this: the mean field for spins used above, applied to a chain with \(z=2\), also gives a finite temperature, \(zJ/4=J/2\). Away from half filling, or with hopping within a sublattice, the particle-hole symmetry used above is lost, and the competition between magnetic states has to be examined anew.
